# Flux-balance discretization and symmetrization of the position-dependent-mass Schrödinger equation

Electrons in a nitride high-electron-mobility transistor collect in a layer a few nanometres thick, where a wide-gap barrier meets the channel. Their effective mass jumps at that interface. A mesh that is fine there and coarse elsewhere saves unknowns, but balancing flux on unequal cells gives a matrix that is not symmetric, although the Hamiltonian it represents is Hermitian. The questions are whether the symmetry can be restored without moving the levels, and how far those levels lie from the continuum ones.

## The balance on one cell

Take the one-dimensional envelope equation

$$-\frac{\hbar^2}{2}\frac{d}{dz}\left(\frac1m\frac{d\psi}{dz}\right)+V\psi=E\psi, \tag{1}$$

with real bounded $V(z)$, $m(z)>0$, and $\psi=0$ at both ends. Both functions are smooth inside each layer, and their jumps lie on mesh nodes. Define

$$w=\frac{\hbar^2}{2m}\psi',\qquad g=(V-E)\psi,\qquad w'=g. \tag{2}$$

The last relation is (1) rewritten. Since $g$ is bounded, $w$ is continuous, and so is $\psi$; at a mass jump $\psi'$ is not.

Let the nodes be $z_0<z_1<\dots<z_{N+1}$, with $h_i=z_{i+1}-z_i$. The cell of an interior node runs between the midpoints of its two intervals and has volume (here a length)

$$\Omega_i=\tfrac12(h_{i-1}+h_i). \tag{3}$$

Integrating $w'=g$ over the cell gives the exact balance

$$w_{i+1/2}-w_{i-1/2}=\int_{\rm cell}g\,dz. \tag{4}$$

Two approximations close it. First, (2) gives $\psi'=(2/\hbar^2)\,m\,w$. Integrating over one interval with $w$ held at its midpoint value yields

$$w_{i+1/2}\approx t_i(\psi_{i+1}-\psi_i),\qquad t_i=\frac{\hbar^2/2}{\int_{z_i}^{z_{i+1}}m\,dz}. \tag{5}$$

The mass itself is averaged, not its inverse, just as resistances in series add. Second, the integral of $g$ over each half cell is replaced by half the interval length times the one-sided node value:

$$\int_{\rm cell}g\,dz\approx\Omega_i(V_i-E)\psi_i,\qquad V_i=\frac{h_{i-1}V_i^-+h_iV_i^+}{2\Omega_i}. \tag{6}$$

Insert (5) and (6) in (4), divide by $\Omega_i$, and write $\lambda$ for the discrete eigenvalue:

$$\frac{-t_i(\psi_{i+1}-\psi_i)+t_{i-1}(\psi_i-\psi_{i-1})}{\Omega_i}+V_i\psi_i=\lambda\psi_i. \tag{7}$$

This is $A\psi=\lambda\psi$ with

$$A_{ii}=\frac{t_{i-1}+t_i}{\Omega_i}+V_i,\qquad A_{i,i+1}=-\frac{t_i}{\Omega_i},\qquad A_{i+1,i}=-\frac{t_i}{\Omega_{i+1}}. \tag{8}$$

The same flux leaves one cell and enters the next, but each row divides it by its own volume. That division is the sole source of the asymmetry.

## Restoring the symmetry

Let $\Omega$ also denote the diagonal matrix of volumes. Then $A=\Omega^{-1}K$, where $K$ has diagonal entries $t_{i-1}+t_i+\Omega_iV_i$ and off-diagonal entries $-t_i$, so $K=K^T$. Set $\varphi=\Omega^{1/2}\psi$ and multiply $A\psi=\lambda\psi$ by $\Omega^{1/2}$:

$$H\varphi=\lambda\varphi,\qquad H=\Omega^{1/2}A\,\Omega^{-1/2}=\Omega^{-1/2}K\,\Omega^{-1/2}. \tag{9}$$

The last form is symmetric. Its diagonal equals that of $A$, and

$$H_{i,i+1}=H_{i+1,i}=-\frac{t_i}{\sqrt{\Omega_i\Omega_{i+1}}}, \tag{10}$$

the geometric mean of the two entries of $A$, with a minus sign. The eigenvalues are unchanged because

$$\det(H-\lambda I)=\det\!\left[\Omega^{1/2}(A-\lambda I)\Omega^{-1/2}\right]=\det(A-\lambda I). \tag{11}$$

Hence $A$ has real eigenvalues. The eigenvectors of $H$ can be chosen orthonormal, which for $\psi$ means

$$\varphi_a^T\varphi_b=\sum_i\Omega_i\psi_{a,i}\psi_{b,i}=\delta_{ab}. \tag{12}$$

This is the discrete form of $\int\psi_a\psi_b\,dz=\delta_{ab}$. The density at a node is $\psi_i^2=\varphi_i^2/\Omega_i$, while $\varphi_i^2$ is the probability in the whole cell.

For a normalized eigenvector, $\lambda=\psi^TK\psi$. Collecting the terms that contain each $t_i$, with $\psi_0=\psi_{N+1}=0$, gives

$$\lambda=\sum_{i=0}^{N}t_i(\psi_{i+1}-\psi_i)^2+\sum_{i=1}^{N}\Omega_iV_i\psi_i^2. \tag{13}$$

The first sum is positive, so no level lies below the smallest $V_i$.

For $H$ to be real and symmetric, the volumes must be positive and $K$ real and symmetric. A complex absorbing potential leaves (11) valid, but the eigenvalues need no longer be real.

## Two shortcuts that change the levels

Replacing $A$ by $S=(A+A^T)/2$ also gives a symmetric matrix, but with arithmetic means in place of geometric ones. Let $\varphi$ be the normalized ground vector of $H$. Its entries can be taken positive: the off-diagonal entries of $H$ are negative, so replacing $\varphi$ by $|\varphi|$ cannot raise $\varphi^TH\varphi$, and $|\varphi|$ is again a ground vector. A zero entry would, through its row of (9), force both neighbours to vanish, and then the whole vector. The difference of the two means gives

$$\varphi^TS\varphi=\lambda_1-\sum_{i=1}^{N-1}t_i\varphi_i\varphi_{i+1}\left(\frac1{\sqrt{\Omega_i}}-\frac1{\sqrt{\Omega_{i+1}}}\right)^2. \tag{14}$$

The lowest eigenvalue of $S$ is at most this number, so it lies below $\lambda_1$ whenever any neighbouring volumes differ. The sum in (14) is a lower bound on this downward shift. Since $t_i\propto1/h$, the squared bracket scales as $1/h$ at fixed volume ratios, and $\sum_i\varphi_i\varphi_{i+1}$ stays near one, refinement makes the bound grow as $1/h^2$ when such ratios recur throughout the mesh. An isolated jump in spacing, where $\varphi_i\varphi_{i+1}\propto h$, adds to the bound only a term growing as $1/h$. The shift itself can grow faster: the jump acts as an attractive point well of strength $\propto1/h$, and once this well binds a state the level falls as $1/h^2$. For a free particle in a box with one 3:1 jump in spacing at the centre, a fourfold refinement of a fine mesh multiplies the bound by 4 and the shift by about 16.

The other shortcut multiplies a plain second difference by $1/m$ at the node. At an interface node this reads

$$-\frac{\hbar^2}{2\bar m\,\Omega_i}\left(\frac{\psi_{i+1}-\psi_i}{h_i}-\frac{\psi_i-\psi_{i-1}}{h_{i-1}}\right)+(V_i-\lambda)\psi_i=0. \tag{15}$$

The second term is bounded, so the difference of slopes must vanish in proportion to $\Omega_i$. The limit has continuous $\psi'$ instead of continuous $\psi'/m$, which is a different problem. Refinement cannot repair it.

## Distance from the continuum levels

Equation (11) concerns the discrete problem alone. To compare with (1), put the exact $\psi$, sampled at the nodes, into the matrix and define the residual $r=A\psi-E\psi$. Let $u$ be the discrete eigenvector. Since $\Omega A=K$ is symmetric, $\sum\Omega_iu_i(A\psi)_i=\lambda\sum\Omega_iu_i\psi_i$, and therefore

$$\lambda-E=\frac{\sum_i\Omega_iu_ir_i}{\sum_i\Omega_iu_i\psi_i}. \tag{16}$$

No approximation has entered. Now expand the errors of (5) and (6). By (2), the right side of (5) is the mass-weighted mean of $w$ over the interval. Expanding $m$ and $w$ about the midpoint, with $w'=g$ and $w''=g'$, gives

$$t_i(\psi_{i+1}-\psi_i)=w_{i+1/2}+\delta_i,\qquad \delta_i\simeq h_i^2\left(\frac{g'}{24}+\frac{m'}{m}\frac{g}{12}\right). \tag{17}$$

The half cell to the right of a node obeys

$$\int_{z_i}^{z_i+h_i/2}g\,dz=\frac{h_i}{2}g_i^++\frac{h_i^2}{8}g_i'^++\frac{h_i^3}{48}g_i''^++\dots, \tag{18}$$

and the left half has the same form with $h_{i-1}$, left-hand values and the opposite sign on the middle term. Subtracting (4) leaves

$$\Omega_ir_i\simeq-(\delta_i-\delta_{i-1})-\frac{h_i^2g_i'^+-h_{i-1}^2g_i'^-}{8}-\frac{h_i^3g_i''^++h_{i-1}^3g_i''^-}{48}. \tag{19}$$

Inside a layer of constant mass, $h_i^2-h_{i-1}^2=2\Omega_i(h_i-h_{i-1})$ turns the leading part into

$$r_i\simeq-\tfrac13(h_i-h_{i-1})\,g_i'. \tag{20}$$

On an irregular mesh the residual is thus of first order. The levels do better because (19) consists mainly of differences. With $u_0=u_{N+1}=0$, summation by parts gives

$$\sum_i\Omega_iu_ir_i\simeq\sum_{i=0}^{N}\left\{\delta_i(u_{i+1}-u_i)+\frac{h_i^2}{8}\big[ug'\big]_{z_i^+}^{z_{i+1}^-}-\frac{h_i^3}{48}\left(u_ig_i''^++u_{i+1}g_{i+1}''^-\right)\right\}. \tag{21}$$

The differences of $u$ are under control: by the Cauchy–Schwarz inequality and (13),

$$\sum_i|u_{i+1}-u_i|\le\left[(\lambda-V_{\min})\,\frac{2}{\hbar^2}\int m\,dz\right]^{1/2}. \tag{22}$$

So (21) is $O(h^2)$, and by (16) so is $\lambda-E$, provided the denominator there stays away from zero.

For the coefficient, assume that $u$ and its difference quotients approach the normalized $\psi$ and $\psi'$. Each interval then contributes $h_i^3$ times

$$\frac{g'\psi'}{24}+\frac{m'}{m}\frac{g\psi'}{12}+\frac{\psi'g'+\psi g''}{8}-\frac{\psi g''}{24},$$

and adding the terms gives

$$\lambda-E\simeq\frac1{12}\int h(z)^2\left[2g'\psi'+\psi g''+\frac{m'}{m}g\psi'\right]dz, \tag{23}$$

taken layer by layer, with $h(z)$ the length of the interval containing $z$.

A uniform mesh with constant $m$ and smooth $V$ is a useful limit. Both $\psi$ and $g$ vanish at the walls, so $\int(\psi g')'dz=0$ and $\int g'\psi'dz=-\int g\psi''dz$. With $\psi''=2mg/\hbar^2$,

$$\lambda-E\simeq-\frac{mh^2}{6\hbar^2}\int(V-E)^2\psi^2\,dz. \tag{24}$$

For a free particle between walls this is $-mh^2E^2/(6\hbar^2)$, the first correction in the known discrete level $(\hbar^2/mh^2)(1-\cos kh)$ with $E=\hbar^2k^2/2m$. The error is negative in this limit. With interfaces or unequal spacing its sign is not fixed, so $\lambda$ is not a variational upper bound.

A continuously graded mass tests the last term of (23). With $\hbar^2/2=1$, $V=0$ and $m=1/x^2$ on $1\le x\le3$, equation (1) becomes $x^2\psi''+2x\psi'+E\psi=0$. A power $x^s$ solves it if $s(s+1)=-E$, so the ground state is $x^{-1/2}\sin(q\ln x)$ with $q=\pi/\ln3$ and $E=q^2+\tfrac14=8.4273$. On irregular meshes of 80 and 160 intervals the errors are $-1.586\times10^{-3}$ and $-3.902\times10^{-4}$, a ratio of 4.065. Formula (23) predicts $-3.902\times10^{-4}$ for the finer mesh. Without its last term the prediction would be $-4.028\times10^{-4}$, so that term is about 3 % of the total here and is resolved only by the agreement to four digits.

## A barrier and channel in numbers

Take rough, round values in the regime of an AlGaN/GaN transistor. The barrier is 20 nm thick, with mass 0.24 (in free-electron masses), a band offset of 0.4 eV, and a potential rising away from the interface at 0.4 MV/cm. The channel is 30 nm deep, with mass 0.20 and a uniform field of 0.9 MV/cm. The interface is at $z=0$, and energies are measured from the channel band edge there. The barrier has $n$ intervals and the channel $2n$, graded towards the interface, with every fourth node displaced to keep the mesh irregular.

For $n=40$ there are 119 unknowns. The interface node has $h_{i-1}=0.19496$ nm and $h_i=0.14605$ nm, so $\Omega_i=0.17050$ nm; the next cell has $\Omega_{i+1}=0.11241$ nm. With $\hbar^2/2m_e=0.03810$ eV nm²,

$$t_{i-1}=\frac{0.03810}{0.24\times0.19496}=0.8143,\qquad t_i=\frac{0.03810}{0.20\times0.14605}=1.3044\ \text{eV nm}.$$

The node potential is $0.19496\times0.4/(2\times0.17050)=0.2287$ eV, and the diagonal entry is $(0.8143+1.3044)/0.17050+0.2287=12.65$ eV. The entries of $A$ linking the two nodes are $-1.3044/0.17050=-7.650$ eV and $-1.3044/0.11241=-11.604$ eV. Symmetrization replaces both by $-\sqrt{7.650\times11.604}=-9.422$ eV. The full spectra of $A$ and $H$, diagonalized separately, differ by at most $1.6\times10^{-13}$ eV, while the largest eigenvalue is 67.6 eV. The two lowest eigenvectors of $A$ are orthogonal to rounding with the weight of (12); without it their normalized overlap is 0.066.

For the continuum reference, $V$ is linear in each layer, so $\psi$ is a combination of the Airy functions Ai and Bi. Requiring zeros at the walls and continuity of $\psi$ and $\psi'/m$ at the interface gives $E_1=0.20016$ eV and $E_2=0.39328$ eV. The discrete errors are:

| $n$ | error of $E_1$ (meV) | error of $E_2$ (meV) |
|---|---|---|
| 40 | 0.1414 | −0.2365 |
| 80 | 0.0340 | −0.0595 |
| 160 | 0.0083 | −0.0149 |
| 320 | 0.0021 | −0.0037 |

Each doubling divides them by about four, and the two signs differ. At $n=40$, formula (23) predicts 0.1416 and −0.2359 meV. Between $n=80$ and $n=160$ the residual norm $(\sum_i\Omega_ir_i^2)^{1/2}$, taken with the normalized exact $\psi$, falls from 1.10 to 0.51 meV, close to the factor of two expected from (20). With $n=80$ and the same layers, spacing that is uniform in each layer gives an $E_1$ error of 0.355 meV, about ten times that of the graded mesh.

The shortcuts fail as derived. The matrix $(A+A^T)/2$ has its ground level at 0.113 eV for $n=40$ and at −0.132 eV for $n=80$, the latter below the potential minimum, which (13) forbids for $H$. Its displacement from the correct discrete level grows from 87 to 332 meV, a factor of 3.8. The nodal-$1/m$ scheme gives 0.2073 eV at $n=320$, near the 0.2074 eV obtained by matching $\psi'$, and about 7 meV above the true level of this model.

## What the levels mean for a device

A sheet density of $10^{13}$ cm⁻² and relative permittivity 10, also rough typical values, give a field of 1.81 MV/cm for the whole sheet. The uniform 0.9 MV/cm is about half of this, the mean field across a sheet in which the field falls from 1.81 MV/cm to zero. About 9 % of the charge lies in the barrier, so in the one-subband screened potential below, the channel field is 1.65 MV/cm at the interface and its density-weighted mean is 0.83 MV/cm. In a real channel the field is not uniform, because the electrons themselves screen it. If all electrons are placed in the lowest subband and the channel field is recomputed from their charge, with the barrier potential held fixed, $E_1$ rises by 26 meV; updating the barrier as well adds about 0.6 meV. The spacing $E_2-E_1$ shrinks from 193 to 49 meV, but that second level lies just above the flat tail of the potential (0.275 against 0.273 eV) and is confined by the wall, not by the well: the spacing is 53 meV for a 20 nm channel and 47 meV for 60 nm. Filling six levels of that potential thermally then puts 51 % of the electrons outside the lowest subband at 300 K and 59 % at 450 K, which contradicts the starting assumption. The recomputed field vanishes deep in the channel, so these fractions also depend on the 30 nm wall and on the number of levels kept. With six levels at 300 K the fraction is 43 % for a 20 nm channel and 59 % for 60 nm. These figures show that a full self-consistent calculation is needed; they do not predict the occupations. When the field is recomputed from the thermally filled subbands, $E_2-E_1$ is about 114 meV and about 15 % of the electrons lie outside the lowest subband at 300 K (about 124 meV and 20 % at 450 K), and the 300 K values barely change when the wall is moved to 60 nm.

Other omissions have these sizes. Exchange at zero in-plane momentum, estimated for an unscreened sheet of zero thickness with one filled subband, is −114 meV; the finite extent of the ground state reduces it to about −81 meV. Nonparabolicity, estimated as $-\langle(E-V)^2\rangle/E_g$ over the channel with a rough gap of 3.4 eV, is about −3 meV, and the barrier adds about −1 meV. An energy-dependent mass $m[1+(E-V)/E_g]$ in (1) gives instead a shift below 1 meV whose sign depends on whether the barrier is included, so only the order of magnitude is meaningful. A channel mass 10 % larger, standing in for anisotropy, gives −3.3 meV. Direct tunnelling from $E_1$ through the ideal barrier has a semiclassical transmission near $10^{-33}$ for a parabolic band and this barrier slope (about $10^{-30}$ with a two-band decay constant and a rough 4 eV barrier gap); other leakage paths are outside the model. The full sheet field of 1.81 MV/cm is 0.55 of a rough breakdown value of 3.3 MV/cm, which compares fields and does not predict breakdown.

At $n=80$ the mesh error in $E_1$ is 0.03 meV, about a hundredth of the shift from a 10 % change of mass and about a thousandth of the shift from screening. For this structure, further refinement would not make the level a better description of a device.

## Computed values

```
hbar^2/(2 m_e) = 0.038100 eV nm^2
barrier: 20 nm, mass 0.24, offset 0.4 eV, 0.4 MV/cm
channel: 30 nm, mass 0.2, 0.9 MV/cm
sheet density 1.0e+13 cm^-2, permittivity 10
coarse mesh: 119 unknowns, spacing 0.0788 to 1.5274 nm
interface spacings: left 0.194961, right 0.146047 nm
volumes: interface 0.170504, next 0.112405 nm
bonds: left 0.814263, right 1.304370 eV nm
interface node potential = 0.228688 eV
A diagonal at interface = 12.65441 eV
A interface->next -7.65009, back -11.60424 eV
H off-diagonal, same pair = -9.42197 eV
largest eigenvalue of H = 67.626 eV
max spectrum difference A vs H = 1.6e-13 eV
overlap of levels 1,2: weighted 2.5e-15, plain 0.0663
coarse level 1: kinetic 0.054647, potential 0.145651 eV
overlap discrete/exact level 1 = 1.000498
residual identity gives error 0.14141 meV
Airy levels: E1 = 0.2001560, E2 = 0.3932751 eV
n=40: E1 0.2002975, E2 0.3930386 eV, rms residual 2.5030 meV
  errors 0.14141, -0.23649 meV; predicted 0.14158, -0.23585 meV
n=80: E1 0.2001900, E2 0.3932156 eV, rms residual 1.1010 meV
  errors 0.03396, -0.05952 meV; predicted 0.03397, -0.05948 meV
n=160: E1 0.2001644, E2 0.3932602 eV, rms residual 0.5053 meV
  errors 0.00831, -0.01493 meV; predicted 0.00831, -0.01493 meV
n=320: E1 0.2001581, E2 0.3932714 eV, rms residual 0.2401 meV
  errors 0.00206, -0.00374 meV; predicted 0.00206, -0.00374 meV
uniform mesh, n=80: E1 error 0.35534 meV
graded mass: eigenvalue 8.427317 (dimensionless)
  errors -1.586e-03, -3.902e-04, ratio 4.065
  predicted finer error -3.902e-04
(A+A^T)/2 ground: n=40 0.11287, n=80 -0.13212 eV
nodal 1/m: 0.207294 eV; psi' matching 0.207369 eV
level 1 probability in barrier = 0.0881
interface field from sheet charge = 1.810 MV/cm
  divided by rough breakdown 3.3 MV/cm = 0.55
screened field: E1 0.2262, E2 0.2754 eV
  E1 shift from screening = 26.0 meV
unscreened thin-sheet exchange at k=0: -114 meV
nonparabolicity (gap 3.4 eV): -3.2 meV
channel mass +10%: -3.3 meV
outside lowest subband: 300 K 0.5149, 450 K 0.5863
log10 WKB transmission to gate = -33.1
```
